# Electric Power from a Hot Diode Radiating to Colder Surroundings: verification in Python

```python
"""Hot diode radiating to colder surroundings (thermoradiative cell).
Result under test: forward current density
    J = q [ F(T_hot, mu) - F(T_cold, 0) + R(mu) ],
F(T, mu) = 2 pi/(h^3 c^2) * integral_{gap}^inf E^2/(exp((E-mu)/kT)-1) dE,
with mu = qV the quasi-Fermi splitting and R the net nonradiative
recombination per area. In the radiative limit (R = 0) power -J V is
delivered for mu_oc < mu < 0, with efficiency at most 1 - T_cold/T_hot.
Energies are in eV, temperatures in K, photon fluxes in 1/(m^2 s).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw
from mpmath import polylog

q = const.e
k_ev = const.k / const.e
h_ev = const.h / const.e
PREF = 2 * np.pi / (h_ev**3 * const.c**2)


def bose(energy, temp, mu=0.0):
    return 1.0 / np.expm1((energy - mu) / (k_ev * temp))


def moment(temp, mu, low, power=2, high=None):
    """Hemispherical flux of E^(power-2) between photon energies low and high."""
    if high is None:
        high = low + 60 * k_ev * temp
    value = quad(lambda e: e**power * bose(e, temp, mu), low, high,
                 epsabs=0, epsrel=1e-10, limit=300)[0]
    return PREF * value


# ---------------- example inputs ----------------
T_hot, T_cold, gap = 500.0, 300.0, 0.30
kT = k_ev * T_hot
carnot = 1 - T_cold / T_hot

# ---------------- Fermi factors give a Bose factor with mu ----------------
def fermi(energy, level, temp):
    return 1.0 / (np.exp((energy - level) / (k_ev * temp)) + 1)


for e_c, e_v, mu_n, mu_p in [(0.15, -0.15, -0.02, 0.02),
                             (0.22, -0.09, -0.11, 0.03),
                             (0.05, -0.20, 0.04, -0.03)]:
    fc, fv = fermi(e_c, mu_n, T_hot), fermi(e_v, mu_p, T_hot)
    ratio = fc * (1 - fv) / (fv - fc)
    assert abs(ratio / bose(e_c - e_v, T_hot, mu_n - mu_p) - 1) < 1e-10

# ---------------- flux prefactor against Stefan-Boltzmann ----------------
black_power = q * moment(T_hot, 0.0, 0.0, power=3)
assert abs(black_power / (const.sigma * T_hot**4) - 1) < 1e-7


# ---------------- master equation: contacts plus cold photon bath ----------
def contact_current(mu, rate_contact=1e4):
    """Electrons per unit time entering the upper level from the n-contact.
    Spontaneous emission rate is 1; states are (upper, lower) occupations."""
    fc = fermi(gap / 2, mu / 2, T_hot)
    fv = fermi(-gap / 2, -mu / 2, T_hot)
    n_cold = bose(gap, T_cold)
    states = [(0, 0), (0, 1), (1, 0), (1, 1)]
    index = {s: i for i, s in enumerate(states)}
    gen = np.zeros((4, 4))

    def add(start, end, rate):
        gen[index[end], index[start]] += rate
        gen[index[start], index[start]] -= rate

    for other in (0, 1):
        add((0, other), (1, other), rate_contact * fc)
        add((1, other), (0, other), rate_contact * (1 - fc))
        add((other, 0), (other, 1), rate_contact * fv)
        add((other, 1), (other, 0), rate_contact * (1 - fv))
    add((1, 0), (0, 1), 1 + n_cold)
    add((0, 1), (1, 0), n_cold)
    system = gen.copy()
    system[0, :] = 1.0
    prob = np.linalg.solve(system, np.array([1.0, 0, 0, 0]))
    upper = prob[index[(1, 0)]] + prob[index[(1, 1)]]
    current = rate_contact * (fc * (1 - upper) - (1 - fc) * upper)
    predicted = (fv - fc) * (bose(gap, T_hot, mu) - n_cold)
    return current, predicted


mu_single = gap * (1 - T_hot / T_cold)
for mu_test in (0.0, -0.04, -0.12, -0.26):
    found, predicted = contact_current(mu_test)
    # finite contact rate leaves a relative error of order 1e-4
    assert abs(found / predicted - 1) < 2e-3
master_found, master_pred = contact_current(-0.04)
assert master_found > 0 and contact_current(-0.26)[0] < 0
assert abs(contact_current(mu_single)[0]) < 1e-6 * contact_current(0.0)[0]


# ---------------- closed form of the photon flux ----------------
def flux_closed(temp, mu, edge):
    x = edge / (k_ev * temp)
    z = np.exp((mu - edge) / (k_ev * temp))
    s = x**2 * polylog(1, z) + 2 * x * polylog(2, z) + 2 * polylog(3, z)
    return PREF * (k_ev * temp)**3 * float(s.real)


for args in [(500., -0.04, 0.30), (500., 0.0, 0.05), (300., 0.1, 0.2)]:
    assert abs(flux_closed(*args) / moment(args[0], args[1], args[2]) - 1) < 1e-8

# ---------------- radiative limit: open circuit and maximum power ----------
flux_hot = moment(T_hot, 0.0, gap)
flux_cold = moment(T_cold, 0.0, gap)


def net_flux(mu):
    return moment(T_hot, mu, gap) - flux_cold


def power_rad(mu):
    return -mu * q * net_flux(mu)


mu_oc = brentq(net_flux, -1.0, 0.0)
assert mu_oc < mu_single < 0
scan = np.linspace(1.3 * mu_oc, 0.1, 40)
assert np.all(np.diff([net_flux(m) for m in scan]) > 0)
for m in scan:
    assert (power_rad(m) > 0) == (mu_oc < m < 0)
mu_pv = brentq(lambda m: moment(T_cold, m, gap) - flux_hot, 0.0, gap - 1e-4)
assert mu_pv > gap * (1 - T_cold / T_hot) > 0

best = minimize_scalar(lambda m: -power_rad(m), bounds=(mu_oc, 0),
                       method="bounded", options={"xatol": 1e-8})
mu_mp, p_mp = best.x, -best.fun


def boltz_flux(temp, edge):
    x = edge / (k_ev * temp)
    return PREF * (k_ev * temp)**3 * (x * x + 2 * x + 2) * np.exp(-x)


def lambert_optimum(f_hot, f_cold, r_zero):
    ratio = (f_cold + r_zero) / (f_hot + r_zero)
    u = 1 - lambertw(np.e * ratio).real
    return u, q * kT * (f_hot + r_zero) * u**2 * np.exp(-u)


b_hot, b_cold = boltz_flux(T_hot, gap), boltz_flux(T_cold, gap)
u_lam, p_lam = lambert_optimum(b_hot, b_cold, 0.0)
# Bose corrections are of relative order exp(-gap/kT), about 1e-3
assert abs(p_lam / p_mp - 1) < 3e-3 and abs(u_lam * kT / -mu_mp - 1) < 3e-3
u_colder = lambert_optimum(b_hot, boltz_flux(100.0, gap), 0.0)[0]
assert abs(u_colder - 1) < 1e-6


# ---------------- efficiency and the Carnot bound ----------------
def energy_net(mu, high=None):
    return q * (moment(T_hot, mu, gap, 3, high) - moment(T_cold, 0, gap, 3, high))


def efficiency(mu):
    p = power_rad(mu)
    return p / (p + energy_net(mu))


for m in np.linspace(0.999 * mu_oc, -1e-3, 25):
    assert 0 < efficiency(m) < carnot
peak = minimize_scalar(lambda m: -efficiency(m), bounds=(mu_oc, 0),
                       method="bounded", options={"xatol": 1e-7})
mu_pe, eta_pe = peak.x, -peak.fun
eta_mp = efficiency(mu_mp)

band_top = gap + 1e-5


def net_narrow(mu):
    return (moment(T_hot, mu, gap, 2, band_top)
            - moment(T_cold, 0, gap, 2, band_top))


mu_oc_narrow = brentq(net_narrow, -1.0, 0.0)
assert abs(mu_oc_narrow / mu_single - 1) < 1e-4
m = 0.995 * mu_oc_narrow
p_narrow = -m * q * net_narrow(m)
eta_narrow = p_narrow / (p_narrow + energy_net(m, band_top))
assert eta_narrow < carnot and carnot - eta_narrow < 3e-3

# ---------------- neglected effects, rough indium-arsenide-like values -----
mass_e, mass_h = 0.023, 0.41       # in electron masses
acceptors, donors = 2e17, 1e17     # 1/cm^3, p-type absorber on n-type layer
auger_c = 2e-27                    # cm^6/s
defect_time = 1e-7                 # s
thickness = 3e-4                   # cm
alpha = 3e3                        # 1/cm
mobility = 1e4                     # cm^2/(V s)
subgap_emissivity = 0.1
gap_room = 0.35                    # eV, gap near 300 K


def band_density(mass):
    return 2 * (mass * const.m_e * const.k * T_hot
                / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


a_np = kT / gap
nonparabolic = quad(lambda t: np.sqrt(t * (1 + a_np * t)) * (1 + 2 * a_np * t)
                    * np.exp(-t), 0, 60)[0] / (np.sqrt(np.pi) / 2)
n_c = band_density(mass_e) * nonparabolic
n_v = band_density(mass_h)
ni2 = n_c * n_v * np.exp(-gap / kT)
ni = np.sqrt(ni2)


def carriers(mu):
    holes = acceptors / 2 + np.sqrt(acceptors**2 / 4 + ni2 * np.exp(mu / kT))
    return ni2 * np.exp(mu / kT) / holes, holes


n0, p0 = carriers(0.0)


def auger_rate(mu):
    """Net Auger recombination per m^2 and s; negative for mu < 0."""
    n, p = carriers(mu)
    return auger_c * (n + p) * ni2 * np.expm1(mu / kT) * thickness * 1e4


auger0 = auger_c * (n0 + p0) * ni2 * thickness * 1e4
defect0 = ni2 * thickness * 1e4 / ((n0 + p0) * defect_time)


def flux_with_auger(mu):
    return net_flux(mu) + auger_rate(mu)


assert auger_rate(mu_mp) < 0
mu_oc_aug = brentq(flux_with_auger, -0.1, 0.0, xtol=1e-14)
best_aug = minimize_scalar(lambda m: m * q * flux_with_auger(m),
                           bounds=(mu_oc_aug, 0), method="bounded",
                           options={"xatol": 1e-10})
mu_aug, p_aug = best_aug.x, -best_aug.fun
p_aug_lam = lambert_optimum(b_hot, b_cold, auger0)[1]
p_aug_lim = q * kT * (flux_hot - flux_cold)**2 / (4 * (flux_hot + auger0))
assert abs(p_aug_lam / p_aug - 1) < 0.01
assert abs(p_aug_lim / p_aug - 1) < 0.01

half_ratio = brentq(lambda r: lambert_optimum(b_hot, b_cold, r * b_hot)[1]
                    - 0.5 * p_lam, 1e-6, 50.0)


# direct maximization confirms the half-power nonradiative rate
def power_half(mu):
    return -mu * q * (net_flux(mu) + half_ratio * flux_hot * np.expm1(mu / kT))


half_best = minimize_scalar(lambda m: -power_half(m), bounds=(mu_oc, 0),
                            method="bounded", options={"xatol": 1e-8})
assert abs(-half_best.fun / p_mp - 0.5) < 3e-3

subgap_loss = subgap_emissivity * q * (moment(T_hot, 0, 0, 3, gap)
                                       - moment(T_cold, 0, 0, 3, gap))
eta_subgap = p_mp / (p_mp + energy_net(mu_mp) + subgap_loss)
built_in = kT * (np.arcsinh(acceptors / (2 * ni)) + np.arcsinh(donors / (2 * ni)))
barrier = built_in - mu_mp
assert barrier < gap
life_auger = 1 / (auger_c * (n0 + p0)**2)
diff_len = np.sqrt(kT * mobility * life_auger)
p_room_gap = lambert_optimum(boltz_flux(T_hot, gap_room),
                             boltz_flux(T_cold, gap_room), 0.0)[1]

# ---------------- printed numbers ----------------
print(f"T_hot, T_cold = {T_hot:.0f}, {T_cold:.0f} K; gap = {gap:.2f} eV")
print(f"kT_hot = {kT*1e3:.2f} meV; gap/kT_hot = {gap/kT:.3f}")
print(f"Stefan-Boltzmann ratio, flux integral = {black_power/(const.sigma*T_hot**4):.8f}")
print(f"master equation current, mu=-40 meV = {master_found:.5e} (rate units)")
print(f"photon-difference formula, same case = {master_pred:.5e} (rate units)")
print(f"emitted photon flux at mu=0 = {flux_hot:.4e} 1/(m2 s)")
print(f"absorbed photon flux = {flux_cold:.4e} 1/(m2 s)")
print(f"flux ratio cold/hot = {flux_cold/flux_hot:.5f}")
print(f"short-circuit current = {q*net_flux(0)*0.1:.2f} mA/cm2")
print(f"single-energy open-circuit voltage = {mu_single*1e3:.1f} mV")
print(f"open-circuit voltage, full band = {mu_oc*1e3:.1f} mV")
print(f"open-circuit voltage, temperatures swapped = {mu_pv*1e3:.1f} mV")
print(f"maximum-power voltage = {mu_mp*1e3:.2f} mV")
print(f"maximum-power current = {q*net_flux(mu_mp)*0.1:.2f} mA/cm2")
print(f"maximum power = {p_mp:.3f} W/m2 = {p_mp*0.1:.4f} mW/cm2")
print(f"Lambert formula: u = {u_lam:.4f}, power = {p_lam:.3f} W/m2")
print(f"net radiated power at maximum power = {energy_net(mu_mp):.2f} W/m2")
print(f"heat drawn at maximum power = {p_mp+energy_net(mu_mp):.2f} W/m2")
print(f"efficiency at maximum power = {100*eta_mp:.2f} %")
print(f"peak efficiency = {100*eta_pe:.2f} % at {mu_pe*1e3:.1f} mV")
print(f"Carnot efficiency = {100*carnot:.2f} %")
print(f"narrow band at 0.995 of open circuit = {100*eta_narrow:.2f} %")
print("Rough material inputs:")
print(f"masses e, h = {mass_e}, {mass_h} m_e; thickness = {thickness*1e4:.1f} um")
print(f"acceptors, donors = {acceptors:.1e}, {donors:.1e} 1/cm3")
print(f"Auger coefficient = {auger_c:.1e} cm6/s; defect time = {defect_time*1e9:.0f} ns")
print(f"absorption = {alpha:.0f} 1/cm; mobility = {mobility:.0f} cm2/(V s)")
print("Neglected effects:")
print(f"non-parabolic factor in electron density = {nonparabolic:.3f}")
print(f"intrinsic density = {ni:.2e} 1/cm3")
print(f"equilibrium electrons, holes = {n0:.2e}, {p0:.2e} 1/cm3")
print(f"Auger rate / emitted flux, mu=0 = {auger0/flux_hot:.0f}")
print(f"defect rate / emitted flux, mu=0 = {defect0/flux_hot:.0f}")
print(f"maximum power with Auger = {p_aug*1e3:.2f} mW/m2 at {mu_aug*1e6:.1f} uV")
print(f"same from Lambert formula = {p_aug_lam*1e3:.2f} mW/m2")
print(f"same from large-rate limit = {p_aug_lim*1e3:.2f} mW/m2")
print(f"power loss factor from Auger = {p_mp/p_aug:.0f}")
print(f"nonradiative/emitted ratio for half power = {half_ratio:.3f}")
print(f"sub-gap loss, emissivity {subgap_emissivity} = {subgap_loss:.1f} W/m2")
print(f"efficiency with sub-gap loss, no Auger = {100*eta_subgap:.2f} %")
print(f"double-pass absorptance = {1-np.exp(-2*alpha*thickness):.3f}")
print(f"band-edge state blocking, p-type layer only = {n0/n_c+p0/n_v:.3f}")
print(f"zero-bias junction drop plus |V| at maximum power = {barrier:.3f} V (gap/q = {gap:.2f} V)")
print(f"electron diffusion length (ambipolar is shorter), Auger lifetime = {diff_len*1e4:.1f} um")
print(f"Auger lifetime = {life_auger*1e9:.2f} ns")
print(f"ni^2 factor for 20 % heavier holes = {band_density(1.2*mass_h)/n_v:.3f}")
print(f"radiative power if gap = {gap_room:.2f} eV: {p_room_gap:.3f} W/m2")
print("every check passed")
```

It prints:

```
T_hot, T_cold = 500, 300 K; gap = 0.30 eV
kT_hot = 43.09 meV; gap/kT_hot = 6.963
Stefan-Boltzmann ratio, flux integral = 1.00000000
master equation current, mu=-40 meV = 3.51211e-04 (rate units)
photon-difference formula, same case = 3.51229e-04 (rate units)
emitted photon flux at mu=0 = 4.8213e+21 1/(m2 s)
absorbed photon flux = 2.4911e+19 1/(m2 s)
flux ratio cold/hot = 0.00517
short-circuit current = 76.85 mA/cm2
single-energy open-circuit voltage = -200.0 mV
open-circuit voltage, full band = -226.9 mV
open-circuit voltage, temperatures swapped = 136.1 mV
maximum-power voltage = -42.48 mV
maximum-power current = 28.41 mA/cm2
maximum power = 12.070 W/m2 = 1.2070 mW/cm2
Lambert formula: u = 0.9861, power = 12.068 W/m2
net radiated power at maximum power = 100.98 W/m2
heat drawn at maximum power = 113.05 W/m2
efficiency at maximum power = 10.68 %
peak efficiency = 34.31 % at -203.5 mV
Carnot efficiency = 40.00 %
narrow band at 0.995 of open circuit = 39.88 %
Rough material inputs:
masses e, h = 0.023, 0.41 m_e; thickness = 3.0 um
acceptors, donors = 2.0e+17, 1.0e+17 1/cm3
Auger coefficient = 2.0e-27 cm6/s; defect time = 100 ns
absorption = 3000 1/cm; mobility = 10000 cm2/(V s)
Neglected effects:
non-parabolic factor in electron density = 1.600
intrinsic density = 6.36e+16 1/cm3
equilibrium electrons, holes = 1.85e+16, 2.19e+17 1/cm3
Auger rate / emitted flux, mu=0 = 1193
defect rate / emitted flux, mu=0 = 106
maximum power with Auger = 6.90 mW/m2 at -18.0 uV
same from Lambert formula = 6.89 mW/m2
same from large-rate limit = 6.90 mW/m2
power loss factor from Auger = 1750
nonradiative/emitted ratio for half power = 0.643
sub-gap loss, emissivity 0.1 = 281.2 W/m2
efficiency with sub-gap loss, no Auger = 3.06 %
double-pass absorptance = 0.835
band-edge state blocking, p-type layer only = 0.077
zero-bias junction drop plus |V| at maximum power = 0.127 V (gap/q = 0.30 V)
electron diffusion length (ambipolar is shorter), Auger lifetime = 19.6 um
Auger lifetime = 8.90 ns
ni^2 factor for 20 % heavier holes = 1.315
radiative power if gap = 0.35 eV: 4.983 W/m2
every check passed
```
